# Mean potential of superposed neutral atoms and the unrelaxed contact lineup: verification in Python

```python
"""
Result under test (Rydberg units, energies of an electron, vacuum = 0):
  a solid of superposed neutral spherical atoms has the mean potential
      Vmean = -(4 pi / (3 Omega)) * sum of Q,   Q = integral of r^2 n(r) d3r,
  and the unrelaxed lineup at a contact is Vmean(oxide) - Vmean(metal).
Omega: cell volume; n: electron density of one atom; Q: second moment.
The formula is compared with explicit sums of atomic potentials in slabs.
Oxide: MgO from LDA atoms. Metal: model fcc solid of Slater-shell atoms.
"""
import math
import numpy as np
from scipy import constants as const
from pyscf import gto, dft

RY = const.physical_constants["Rydberg constant times hc in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9

# ---------- radial mesh and integrals ----------
x = np.linspace(math.log(1e-5), math.log(40.0), 6000)
r = np.exp(x)
dx = x[1] - x[0]


def outer_integral(f):
    """Integral of f dr from each mesh radius to the end of the mesh."""
    g = f * r
    pieces = 0.5 * (g[1:] + g[:-1]) * dx
    return np.append(np.cumsum(pieces[::-1])[::-1], 0.0)


def potential(n, charge=0):
    """Potential energy of an electron near a spherical atom or ion."""
    outside = outer_integral(4 * np.pi * r**2 * n)
    shell = outer_integral(4 * np.pi * r * n)
    return -2 * charge / r - 2 * outside / r + 2 * shell


def second_moment(n):
    return outer_integral(4 * np.pi * r**4 * n)[0]


# ---------- spherical atoms from density-functional theory ----------
def atom(symbol, occ, charge=0, xc="lda,vwn", sphere=None,
         smallest=0.02, ratio=2.2):
    """Return density on the mesh, analytic Q, molecule, density matrix."""
    basis = []
    for l, largest in ((0, 6e4), (1, 600.0)):
        count = math.ceil(math.log(largest / smallest) / math.log(ratio)) + 1
        basis += [[l, [smallest * ratio**i, 1.0]] for i in range(count)]
    mol = gto.M(atom=[[symbol, (0.0, 0.0, 0.0)]], basis={symbol: basis},
                charge=charge, spin=0, unit="Bohr", verbose=0)
    mf = dft.RKS(mol)
    mf.xc = xc
    mf.chkfile = None
    mf.grids.level = 4
    mf.conv_tol = 1e-9
    mf.max_cycle = 100

    def occupations(mo_energy=None, mo_coeff=None):
        result = np.zeros(len(mo_energy))
        result[np.argsort(mo_energy)[:len(occ)]] = occ
        return result

    mf.get_occ = occupations
    if sphere is not None:
        # hollow sphere of charge +2 that holds the doubly charged anion
        mf.grids.build()
        ao = dft.numint.eval_ao(mol, mf.grids.coords)
        dist = np.linalg.norm(mf.grids.coords, axis=1)
        well = -2.0 / np.maximum(dist, sphere)
        h = mf.get_hcore() + ao.T @ (ao * (mf.grids.weights * well)[:, None])
        mf.get_hcore = lambda *args: h
    mf.kernel()
    assert mf.converged
    assert np.sort(mf.mo_energy)[len(occ) - 1] < 0, "electron not bound"
    dm = np.asarray(mf.make_rdm1())
    densities = []
    for direction in ([0, 0, 1], [1, 2, 2]):
        unit = np.array(direction) / np.linalg.norm(direction)
        ao = dft.numint.eval_ao(mol, r[:, None] * unit)
        densities.append(np.einsum("pi,pi->p", ao @ dm, ao))
    assert np.allclose(densities[0], densities[1], rtol=1e-5, atol=1e-7)
    q = np.einsum("ij,ji->", mol.intor("int1e_r2"), dm)
    return densities[0], q, mol, dm


OCC_O = [2, 2, 4 / 3, 4 / 3, 4 / 3]
OCC_MG = [2] * 6
n_mg, q_mg, mol_mg, dm_mg = atom("Mg", OCC_MG)
n_o, q_o, mol_o, dm_o = atom("O", OCC_O)

# ---------- model metal atom: (electrons, shell number, exponent) ----------
SHELLS = [(2, 1, 13.0), (8, 2, 4.5), (3, 3, 1.2)]
n_met = sum(N * (2 * z)**(2 * k + 1) / (4 * np.pi * math.factorial(2 * k))
            * r**(2 * k - 2) * np.exp(-2 * z * r) for N, k, z in SHELLS)
q_met = sum(N * (2 * k + 2) * (2 * k + 1) / (4 * z**2) for N, k, z in SHELLS)

v_mg, v_o, v_met = potential(n_mg), potential(n_o), potential(n_met)

# atomic potential against analytic Coulomb integrals
for mol, dm, v, Z in ((mol_mg, dm_mg, v_mg, 12), (mol_o, dm_o, v_o, 8)):
    for point in (0.3, 1.0, 3.0):
        with mol.with_rinv_origin((0.0, 0.0, point)):
            repulsion = np.einsum("ij,ji->", mol.intor("int1e_rinv"), dm)
        direct = 2 * (repulsion - Z / point)
        assert abs(np.interp(point, r, v) - direct) < 2e-4 * (1 + abs(direct))

# electron count, second moment and volume integral of each potential
volume_integral = {}
for name, n, v, q, Z in (("Mg", n_mg, v_mg, q_mg, 12), ("O", n_o, v_o, q_o, 8),
                         ("metal", n_met, v_met, q_met, 13)):
    assert abs(outer_integral(4 * np.pi * r**2 * n)[0] - Z) < 1e-4
    assert abs(second_moment(n) / q - 1) < 1e-4
    volume_integral[name] = outer_integral(4 * np.pi * r**2 * v)[0]
    assert abs(volume_integral[name] / (-4 * np.pi / 3 * q) - 1) < 2e-4

# second moments must not depend on the Gaussian basis
q_mg_b = atom("Mg", OCC_MG, smallest=0.015, ratio=2.0)[1]
q_o_b = atom("O", OCC_O, smallest=0.015, ratio=2.0)[1]
assert abs(q_mg_b / q_mg - 1) < 3e-3 and abs(q_o_b / q_o - 1) < 3e-3

# ---------- mean potentials and lineup from the formula ----------
A_OX_NM, A_MET_NM = 0.42, 0.40
a_ox, a_met = A_OX_NM / BOHR_NM, A_MET_NM / BOHR_NM
vol_ox, vol_met = a_ox**3 / 4, a_met**3 / 4


def mean_potential(q_sum, volume):
    return -4 * np.pi / 3 * q_sum / volume


V_ox = mean_potential(q_mg + q_o, vol_ox)
V_met = mean_potential(q_met, vol_met)
lineup = V_ox - V_met

# ---------- explicit layer sums ----------
J_mg, J_o, J_met = (outer_integral(r * v) for v in (v_mg, v_o, v_met))

# planar average of one square layer against a lateral mesh of lattice sums
side, height = a_met / math.sqrt(2), 1.0
mesh = (np.arange(12) + 0.5) / 12 * side
cells = np.arange(-7, 8) * side
dist_x = mesh[:, None] - cells[None, :]
rho2 = dist_x[:, None, :, None]**2 + dist_x[None, :, None, :]**2
lateral = np.interp(np.sqrt(rho2 + height**2), r, v_met).sum((2, 3)).mean()
planar = 2 * np.pi / side**2 * np.interp(height, r, J_met)
assert abs(lateral - planar) < 1e-4


def contact(metal, oxide, gap, cells=30):
    """Interior means of two facing slabs; a slab is (period, area, atoms)."""
    layers = []
    for sign, start, (period, area, atoms) in ((-1, 0.0, metal),
                                               (1, gap, oxide)):
        for k in range(cells):
            for offset, J in atoms:
                layers.append((start + sign * (k * period + offset), area, J))
    means = []
    for sign, start, (period, area, atoms) in ((-1, 0.0, metal),
                                               (1, gap, oxide)):
        steps = (np.arange(2000) + 0.5) / 2000
        z = start + sign * period * (cells // 2 + steps)
        total = sum(2 * np.pi / S * np.interp(abs(z - z0), r, J)
                    for z0, S, J in layers)
        means.append(total.mean())
    return means


s3 = math.sqrt(3)
met001 = (a_met / 2, a_met**2 / 2, [(0, J_met)])
met111 = (a_met / s3, s3 * a_met**2 / 4, [(0, J_met)])
ox001 = (a_ox / 2, a_ox**2 / 2, [(0, J_mg), (0, J_o)])
half = a_ox / (2 * s3)
ox111_mg = (2 * half, s3 * a_ox**2 / 4, [(0, J_mg), (half, J_o)])
ox111_o = (2 * half, s3 * a_ox**2 / 4, [(0, J_o), (half, J_mg)])
slab_results = []
for label, met, ox, gap_nm in (("(001), gap 0.20 nm", met001, ox001, 0.20),
                               ("(111) Mg end, 0.20 nm", met111, ox111_mg, 0.20),
                               ("(111) O end, 0.30 nm", met111, ox111_o, 0.30)):
    m, o = contact(met, ox, gap_nm / BOHR_NM)
    assert abs(m - V_met) < 3e-4 and abs(o - V_ox) < 3e-4
    slab_results.append((label, (o - m) * RY))

# ---------- neglected effect: ionic instead of neutral reference ----------
idx = np.arange(-12, 13)
i, j, k = np.meshgrid(idx, idx, idx, indexing="ij")
weight = np.ones(i.shape)
for c in (i, j, k):
    weight = weight * np.where(abs(c) == 12, 0.5, 1.0)
d2 = i**2 + j**2 + k**2
off = d2 > 0
madelung = -np.sum(weight[off] * (1.0 - 2.0 * ((i + j + k)[off] % 2))
                   / np.sqrt(d2[off]))
sphere_radius = a_ox / 2 / madelung
n_mg2, q_mg2, _, _ = atom("Mg", [2] * 5, charge=2)
n_o2, q_o2, _, _ = atom("O", [2] * 5, charge=-2, sphere=sphere_radius)
V_ion = mean_potential(q_mg2 + q_o2, vol_ox)
J_pair = outer_integral(r * (potential(n_mg2, 2) + potential(n_o2, -2)))
ion001 = (a_ox / 2, a_ox**2 / 2, [(0, J_pair)])
assert abs(contact(met001, ion001, 0.2 / BOHR_NM)[1] - V_ion) < 3e-4

# ---------- neglected effect: charge transfer across the gap ----------
TRANSFER, GAP_NM = 0.1, 0.20
sigma, gap = TRANSFER / (a_ox**2 / 2), GAP_NM / BOHR_NM
step = 8 * np.pi * sigma * gap
z = np.linspace(-15, 20, 20001)
dz = z[1] - z[0]


def gaussian(center, width):
    return (np.exp(-(z - center)**2 / (2 * width**2))
            / (width * math.sqrt(2 * np.pi)))


def running(f):
    return np.append(0.0, np.cumsum(0.5 * (f[1:] + f[:-1]) * dz))


moved = sigma * (gaussian(gap, 0.7) - gaussian(0.0, 1.2))
poisson_step = running(running(-8 * np.pi * moved))[-1]
assert abs(poisson_step / step - 1) < 1e-4

# ---------- neglected effects: strain, volume, functional ----------
V_strained = mean_potential(q_met, a_ox**2 / 2 * a_met / 2)
strained001 = (a_met / 2, a_ox**2 / 2, [(0, J_met)])
assert abs(contact(strained001, ox001, gap)[0] - V_strained) < 3e-4
volume_shift = mean_potential(q_mg + q_o, 1.01 * vol_ox) - V_ox
q_mg_pbe = atom("Mg", OCC_MG, xc="pbe,pbe")[1]
q_o_pbe = atom("O", OCC_O, xc="pbe,pbe")[1]
V_pbe = mean_potential(q_mg_pbe + q_o_pbe, vol_ox)

# ---------- output ----------
print(f"MgO lattice constant            {A_OX_NM:.2f} nm = {a_ox:.4f} a0")
print(f"model metal lattice constant    {A_MET_NM:.2f} nm = {a_met:.4f} a0")
for N, shell, zeta in SHELLS:
    print(f"metal shell {shell}: electrons {N}, exponent {zeta:.1f} 1/a0")
print(f"volume per MgO unit             {vol_ox:.3f} a0^3")
print(f"volume per metal atom           {vol_met:.3f} a0^3")
print(f"Q of Mg atom, LDA               {q_mg:.3f} a0^2")
print(f"Q of O atom, LDA                {q_o:.3f} a0^2")
print(f"Q of metal atom                 {q_met:.3f} a0^2")
print(f"Q of Mg, second basis           {q_mg_b:.3f} a0^2")
print(f"Q of O, second basis            {q_o_b:.3f} a0^2")
for name, value in volume_integral.items():
    print(f"volume integral of v, {name:5s}     {value:.3f} Ry a0^3")
print(f"mean potential MgO              {V_ox:.4f} Ry = {V_ox*RY:.3f} eV")
print(f"mean potential metal            {V_met:.4f} Ry = {V_met*RY:.3f} eV")
print(f"lineup, MgO minus metal         {lineup:.4f} Ry = {lineup*RY:.3f} eV")
for label, value in slab_results:
    print(f"slab-sum lineup {label:22s} {value:.3f} eV")
print(f"Madelung constant, direct sum   {madelung:.4f}")
print(f"Watson sphere radius            {sphere_radius:.3f} a0")
print(f"Q of Mg2+ ion, LDA              {q_mg2:.3f} a0^2")
print(f"Q of O2- ion in sphere, LDA     {q_o2:.3f} a0^2")
print(f"mean potential MgO, ionic (001) {V_ion*RY:.3f} eV")
print(f"lineup with ionic MgO           {(V_ion-V_met)*RY:.3f} eV")
print(f"shift neutral to ionic          {(V_ion-V_ox)*RY:.3f} eV")
print(f"electrons moved per MgO cell    {TRANSFER:.2f}")
print(f"distance of transfer            {GAP_NM:.2f} nm")
print(f"unscreened step by transfer     {step*RY:.3f} eV")
print(f"same step, Poisson integration  {poisson_step*RY:.3f} eV")
print(f"in-plane strain of metal        {100*(a_ox/a_met-1):.1f} %")
print(f"lineup with strained metal      {(V_ox-V_strained)*RY:.3f} eV")
print(f"lineup shift by strain          {(V_met-V_strained)*RY:.3f} eV")
print(f"MgO shift, volume +1 %          {volume_shift*RY:.3f} eV")
print(f"Q of Mg atom, PBE               {q_mg_pbe:.3f} a0^2")
print(f"Q of O atom, PBE                {q_o_pbe:.3f} a0^2")
print(f"MgO shift, LDA to PBE           {(V_pbe-V_ox)*RY:.3f} eV")
print("tests ok")
```

Printed output:

```
MgO lattice constant            0.42 nm = 7.9368 a0
model metal lattice constant    0.40 nm = 7.5589 a0
metal shell 1: electrons 2, exponent 13.0 1/a0
metal shell 2: electrons 8, exponent 4.5 1/a0
metal shell 3: electrons 3, exponent 1.2 1/a0
volume per MgO unit             124.993 a0^3
volume per metal atom           107.973 a0^3
Q of Mg atom, LDA               28.048 a0^2
Q of O atom, LDA                11.843 a0^2
Q of metal atom                 32.165 a0^2
Q of Mg, second basis           28.048 a0^2
Q of O, second basis            11.843 a0^2
volume integral of v, Mg        -117.486 Ry a0^3
volume integral of v, O         -49.606 Ry a0^3
volume integral of v, metal     -134.733 Ry a0^3
mean potential MgO              -1.3368 Ry = -18.188 eV
mean potential metal            -1.2478 Ry = -16.978 eV
lineup, MgO minus metal         -0.0890 Ry = -1.211 eV
slab-sum lineup (001), gap 0.20 nm     -1.211 eV
slab-sum lineup (111) Mg end, 0.20 nm  -1.211 eV
slab-sum lineup (111) O end, 0.30 nm   -1.211 eV
Madelung constant, direct sum   1.7476
Watson sphere radius            2.271 a0
Q of Mg2+ ion, LDA              4.820 a0^2
Q of O2- ion in sphere, LDA     23.626 a0^2
mean potential MgO, ionic (001) -12.970 eV
lineup with ionic MgO           4.008 eV
shift neutral to ionic          5.219 eV
electrons moved per MgO cell    0.10
distance of transfer            0.20 nm
unscreened step by transfer     4.103 eV
same step, Poisson integration  4.103 eV
in-plane strain of metal        5.0 %
lineup with strained metal      -2.789 eV
lineup shift by strain          -1.578 eV
MgO shift, volume +1 %          0.180 eV
Q of Mg atom, PBE               28.272 a0^2
Q of O atom, PBE                11.824 a0^2
MgO shift, LDA to PBE           -0.094 eV
tests ok
```
